\section*{Combining lineup and bulk-edge uncertainties in a valence-band offset}

\section*{Question}

I am computing the valence-band offset between two solids, A and B, from three calculations. A junction calculation gives the lineup of the average potentials, and one bulk calculation for each solid gives its valence edge relative to its own average potential. I have been told to take an error of 0.10 eV for the lineup and 0.08 eV for each bulk edge, and to treat the errors as uncorrelated.

I cannot decide how to combine them. Adding all three gives 0.26 eV. But the offset contains the \emph{difference} of the two bulk edges, so perhaps their errors cancel and 0.10 eV is left. Or perhaps the edge error should be counted once, which gives 0.13 eV. Which rule is right, what is the combined standard uncertainty, and what does it tell me about my offset?

\section*{Answer}

None of the three. The way to settle it is to write the offset in terms of the quantities you computed, follow their errors through, and average at the end.

\subsection*{What is being added and subtracted}

Let $E_v(X)$ be the valence edge of solid $X$ on an energy scale common to both sides of the junction. I take the offset to be positive when the edge of A is the higher one:
\begin{equation}
\Delta E_v = E_v(A)-E_v(B).
\end{equation}
A bulk calculation does not supply $E_v(X)$ directly, because the zero of potential in an infinite crystal is arbitrary. It supplies the edge $e(X)$ measured from the average electron potential energy of that crystal. The junction calculation supplies the averages $V(X)$ on a common scale, taken far enough from the interface for the potential to have become bulk-like. Hence
\begin{equation}
E_v(X)=V(X)+e(X),
\end{equation}
and, with the lineup $L=V(A)-V(B)$,
\begin{align}
\Delta E_v &= [V(A)+e(A)]-[V(B)+e(B)] \nonumber\\
&= L+e(A)-e(B). \label{eq:offset}
\end{align}

The average must be defined in the same way in the bulk and junction calculations. If a change of definition raises $V(A)$ by $c$, it lowers $e(A)$ by $c$, and the sum is unchanged. If the change is made in the junction calculation but not in the bulk ones, $E_v(A)$ is wrong by $c$. The same change may raise $V(B)$ by a different amount $c'$, and the offset is then wrong by $c-c'$. That is a mistake to be corrected, not a random error to be put into the uncertainty. The bulk cells must likewise have the same structure and strain as the corresponding regions of the junction.

The algebra may be read in atomic units, with every energy in hartree. No physical constant appears in it, so the same equations hold with every energy in eV, which I use for the numbers.

\subsection*{From errors to a standard uncertainty}

Let $d_L$, $d_A$ and $d_B$ be the computed values of $L$, $e(A)$ and $e(B)$ minus their true values. Write Eq.~(\ref{eq:offset}) once with computed values and once with true values, and subtract. The error of the offset is
\begin{equation}
d=d_L+d_A-d_B. \label{eq:error}
\end{equation}
Since the offset is linear in its three inputs, no small-error approximation has been made.

You do not know these three errors; you know their typical size. I read your 0.10 and 0.08 eV as standard uncertainties, that is, standard deviations of the possible errors. I also assume that known biases have been removed, so that each error has zero mean. With angle brackets for the average over possible errors,
\begin{equation}
u_L^2=\langle d_L^2\rangle,\qquad
u_A^2=\langle d_A^2\rangle,\qquad
u_B^2=\langle d_B^2\rangle .
\end{equation}
The mean of $d$ is then zero too, and its variance is $u^2=\langle d^2\rangle$. Squaring Eq.~(\ref{eq:error}) and averaging term by term gives
\begin{align}
u^2 ={}& u_L^2+u_A^2+u_B^2 \nonumber\\
&+2\langle d_Ld_A\rangle-2\langle d_Ld_B\rangle
-2\langle d_Ad_B\rangle. \label{eq:general}
\end{align}

This answers your question about the minus sign. In the square of $d_B$ it disappears, because $(-d_B)^2=d_B^2$. It survives in the products of $d_B$ with the other errors. Cancellation between the two edges can therefore come only through $\langle d_Ad_B\rangle$, which records whether the two errors tend to have the same sign.

For zero-mean errors, ``uncorrelated'' means that the three averaged products vanish. What remains is
\begin{equation}
u^2=u_L^2+u_A^2+u_B^2. \label{eq:quadrature}
\end{equation}
Each bulk edge has its own term, so 0.08 eV enters twice:
\begin{align}
u^2 &= (0.10\ \mathrm{eV})^2+(0.08\ \mathrm{eV})^2+(0.08\ \mathrm{eV})^2 \nonumber\\
&=(0.0100+0.0064+0.0064)\ \mathrm{eV}^2 \nonumber\\
&=0.0228\ \mathrm{eV}^2,\\
u&=\sqrt{0.0228}\ \mathrm{eV}=0.151\ \mathrm{eV}\approx 0.15\ \mathrm{eV}.
\end{align}
In atomic units this is about 0.0055 hartree.

\subsection*{A case you can work out by hand}

Equation~(\ref{eq:quadrature}) needs neither normally distributed errors nor full independence. Here is an example with neither. Let $s_A$ and $s_B$ be independent signs, each $+1$ or $-1$ with equal probability, and set
\begin{equation}
d_A=u_As_A,\qquad d_B=u_Bs_B,\qquad d_L=u_Ls_As_B .
\end{equation}
The lineup error is fixed once the edge errors are known, so the three errors are dependent. They are still pairwise uncorrelated. Since $s_A^2=s_B^2=1$,
\begin{align}
\langle d_Ad_B\rangle&=u_Au_B\langle s_A\rangle\langle s_B\rangle=0,\\
\langle d_Ld_A\rangle&=u_Lu_A\langle s_A^2s_B\rangle=u_Lu_A\langle s_B\rangle=0,\\
\langle d_Ld_B\rangle&=u_Lu_B\langle s_As_B^2\rangle=u_Lu_B\langle s_A\rangle=0.
\end{align}
The four equally likely offset errors follow from Eq.~(\ref{eq:error}), in eV:
\begin{align}
(s_A,s_B)=(+,+):\quad & +0.10+0.08-0.08=+0.10,\nonumber\\
(+,-):\quad & -0.10+0.08+0.08=+0.06,\nonumber\\
(-,+):\quad & -0.10-0.08-0.08=-0.26,\nonumber\\
(-,-):\quad & +0.10-0.08+0.08=+0.10.
\end{align}
They add to zero, so their mean is zero. Their mean square is
\begin{equation}
\frac{0.0100+0.0036+0.0676+0.0100}{4}\ \mathrm{eV}^2
=0.0228\ \mathrm{eV}^2,
\end{equation}
the same variance as before.

\subsection*{When the edge errors are correlated}

The assumption of zero correlation deserves thought. Both bulk edges may come from the same approximate functional, and part of its error may be shared. Keep the lineup error uncorrelated with the edges, but let the edge errors have correlation coefficient $r$, defined by $\langle d_Ad_B\rangle=r\,u_Au_B$ with $-1\le r\le1$. Equation~(\ref{eq:general}) becomes
\begin{equation}
u^2=u_L^2+u_A^2+u_B^2-2r\,u_Au_B. \label{eq:corr}
\end{equation}

For $r=1$ the edge terms combine into $(u_A-u_B)^2$. This vanishes here because the two uncertainties are equal, and $u=0.10$ eV. That is the cancellation you had in mind: it requires edge errors that are equal in sign and size every time. For $r=-1$ the edge terms combine into $(u_A+u_B)^2$, and
\begin{equation}
u=\sqrt{0.10^2+0.16^2}\ \mathrm{eV}=0.19\ \mathrm{eV}.
\end{equation}
So, as long as the lineup error is uncorrelated with both edges, $u$ lies between 0.10 and 0.19 eV whatever the value of $r$.

Your third candidate also has a place in this formula. With $u_A=u_B$ and $r=0.5$, the last term of Eq.~(\ref{eq:corr}) is $-u_A^2$, which removes one of the two edge terms and leaves 0.13 eV. Counting the edge error once thus gives the same number as assuming a correlation of one half. It is not the uncorrelated result.

Using the same functional on both sides does not by itself tell you $r$. You would need evidence about how its errors vary between solids like yours. If the lineup error is correlated with an edge error as well, return to Eq.~(\ref{eq:general}) and keep those terms.

\subsection*{What 0.15 eV says about an offset}

Take round model values, not those of any particular material: $L=0.40$ eV, $e(A)=5.10$ eV and $e(B)=4.60$ eV. Then
\begin{equation}
\Delta E_v=(0.40+5.10-4.60)\ \mathrm{eV}=0.90\ \mathrm{eV},
\end{equation}
or 0.0331 hartree. I would report $\Delta E_v=0.90$ eV with a combined standard uncertainty of 0.15 eV.

The 0.15 eV is not a maximum error. If each input error has a fixed size, 0.10 or 0.08 eV, and an unknown sign, the largest offset error is your sum, 0.26 eV. It occurs when $d_L$ and $d_A$ have one sign and $d_B$ the other. If 0.10 and 0.08 eV had been given to you as strict limits, 0.26 eV would be the strict limit on the offset error. As standard deviations they set no such limit, since individual errors may exceed them.

The probability of lying within $u$ depends on the shape of the error distribution. If the three errors are independent and normal, their combination is normal, and the offset error lies within $\pm u$ with probability 68.3\% and within $\pm2u$ with probability 95.4\%. For independent rectangular distributions with the same standard deviations, a random sample of one million sets of errors gave 66.4\% within $\pm u$. The standard uncertainty is the same in both cases; the coverage is not.

One useful statement needs no shape at all. For the true offset to be zero or negative, the error $d$ would have to be at least 0.90 eV. Let $P$ be the probability that $|d|\ge0.90$ eV. Those cases alone contribute at least $(0.90\ \mathrm{eV})^2P$ to $\langle d^2\rangle$, so
\begin{equation}
P\le\frac{u^2}{(0.90\ \mathrm{eV})^2}
=\frac{0.0228}{0.81}\approx0.03 .
\end{equation}
Thus the chance that A does not have the higher valence edge is at most about 3\%, provided that the stated uncertainties are right and no bias has been left in. This is an upper bound, not an estimate of the chance.

\subsection*{Where to spend further computing time}

Variances add, so they show where the uncertainty comes from. The lineup contributes $0.0100/0.0228$, or 44\%, of the variance, and each edge contributes $0.0064/0.0228$, or 28\%. Halving one standard uncertainty divides its variance by four and so removes three quarters of its contribution. With the errors still uncorrelated:
\begin{itemize}
\item halving the lineup uncertainty gives $u=0.124$ eV;
\item halving one edge uncertainty gives $u=0.134$ eV;
\item halving both edge uncertainties gives $u=0.115$ eV.
\end{itemize}
If you can improve one input by a factor of two, the lineup is the best choice. Improving both edges does better still, but it means two improvements, and which route is cheaper depends on your calculations. Neither route can go on paying alone: even with perfect bulk edges, the lineup would leave 0.10 eV.

These figures assume that the extra work really reduces the error in question. A finer numerical grid reduces a grid error; it does not remove the error of an approximate functional. Before spending the time, find out which of the two makes up most of your 0.10 or 0.08 eV.
